# Why heterovalent band offsets need not sum to zero

**Q.** I measure valence-band offsets on three pairs: A|B, B|C and C|A. A is a group-IV crystal, B a III-V and C a II-VI, all with the same lattice constant and (001) interfaces. Each number looks sound, yet the three do not add to zero. Must one of them be wrong?

**A.** No. Let $O_{XY}$ be the valence edge of Y minus that of X, both taken at the interface, with any slowly varying band bending removed. Split it as

$$O_{XY}=\left(E_Y-E_X\right)+U_{XY}.$$

Here $E_X$ is the valence edge of bulk X relative to its own mean electrostatic energy for an electron, and $U_{XY}$ is the rise of that mean energy from X to Y. If each crystal has the same strain in both of its samples, the bulk terms cancel around the cycle:

$$(E_B-E_A)+(E_C-E_B)+(E_A-E_C)=0.$$

What remains is

$$W=O_{AB}+O_{BC}+O_{CA}=U_{AB}+U_{BC}+U_{CA}.$$

Each $U$ belongs to one interface. The sum vanishes if $U_{XY}$ is a difference of two bulk quantities, but nothing in the splitting requires that.

**Q.** What makes $U$ depend on the atoms at the interface?

**A.** Their core charges. A group-IV core has charge 4. Relative to it, a III-V crystal has $-1$ on cation planes and $+1$ on anion planes; a II-VI crystal has $-2$ and $+2$. Call the amplitude $g$, so $g_A=0$, $g_B=1$, $g_C=2$.

Treat all three crystals as perturbations of one group-IV crystal with permittivity $\varepsilon$, to first order in the core charges. Three facts then fix the electrostatics.

- A core charge $q$ is screened to $q/\varepsilon$ at long range.
- The screening cloud has no dipole, because the tetrahedral symmetry of the site leaves no preferred vector.
- The isotropic second moment of the cloud changes the potential near its own atom. Its average in a bulk region depends on the composition there, so it belongs to the bulk-like terms that cancel around the cycle.

The interface-specific step therefore follows from the positions of the screened charges.

**Q.** Then take an abrupt interface. What does it do?

**A.** Let $d=a/4$ be the plane spacing, $a$ the lattice constant and $S=a^2/2$ the area per atom in a plane. To remove the bulk oscillation, average over a length $2d$. Each plane charge $q_j/S$ becomes a uniform density $q_j/(2dS)$ from $z_j-d$ to $z_j+d$. This even, normalized average keeps the charge and first moment of each plane, and alternating bulk planes cancel.

Subtract the charge pattern of X continued through all space; its average is zero. The excess in Y has amplitude $\Delta=g_Y-g_X$. If Y begins with an anion plane at $2d$, the boxes are positive on $[d,3d]$, negative on $[2d,4d]$, and so on. The first half-box survives:

$$\bar\rho=\frac{\Delta}{2dS}\quad\text{for } d<z<2d .$$

Its charge per area is $\Delta/(2S)$, centred at $3d/2$. Beginning with a cation plane reverses the sign. This is the bare charge; screening divides its field by $\varepsilon$.

An abrupt heterovalent (001) interface is thus charged. If the field vanishes on one side, the energy slope on the other is $4\pi\Delta/(2S\varepsilon)=2\pi\Delta/(S\varepsilon)$ in atomic units. An extended crystal cannot sustain this, so some mixing or other compensation is needed. I take mixing.

**Q.** How does mixing remove the charge, and what step does it leave?

**A.** Put a fraction $x$ of Y on an anion plane at $z=0$ and a fraction $x'$ on the next cation plane at $z=d$, with full Y beyond. Neutrality requires

$$\frac{\Delta}{S}\left(x-x'+\frac12\right)=0,\qquad x'=x+\frac12,\qquad 0\le x\le\frac12 .$$

The last term in the bracket is the half charge found above. The first moment is

$$M=\frac{\Delta}{S}\left[0\cdot x-d\left(x+\frac12\right)+\frac12\cdot\frac{3d}{2}\right]
=\frac{\Delta d}{S}\left(\frac14-x\right).$$

An electron has negative charge, so its energy obeys $V''=4\pi\bar\rho/\varepsilon$. With no field on either side, integration by parts gives

$$U_{XY}=\int V'\,dz=-\int zV''\,dz=-\frac{4\pi M}{\varepsilon}
=\frac{\pi d\Delta}{\varepsilon S}(4x-1).$$

Since $d/S=(a/4)/(a^2/2)=1/(2a)$,

$$U_{XY}=k\,(g_Y-g_X)\,m,\qquad k=\frac{\pi}{2a\varepsilon},\qquad m=4x-1 .$$

This is the interface-specific part of $U_{XY}$. A neutral difference between the crystals adds a bulk-like term, independent of $x$ at this order, which cancels around the cycle. At $x=1/2$ the cation plane is already pure Y and the anion plane is half mixed: $m=+1$. At $x=0$ the cation plane is half mixed: $m=-1$. At $x=1/4$ the dipole vanishes. All these interfaces are neutral, so neutrality alone does not determine the offset.

**Q.** So is heterovalency enough to break transitivity?

**A.** Not at first order; there the mixing must also differ suitably. Insert the three values of $g$:

$$W=k\left[(1-0)m_{AB}+(2-1)m_{BC}+(0-2)m_{CA}\right]
=k\left(m_{AB}+m_{BC}-2m_{CA}\right).$$

If all three $m$ are equal, $W=0$ at this order. If all three have $|m|=1$ and C|A alone has the opposite sign, $W=\pm4k$. If A|B or B|C is the odd one, $W=\pm2k$. Unequal mixing can still cancel: $m_{AB}=1$, $m_{BC}=-1$, $m_{CA}=0$ gives zero. A measured closure is therefore no proof of equal interfaces.

An abrupt (110) interface is a useful second case. Each (110) plane holds equal numbers of cations and anions, so its mean core charge is zero. The first-order interface dipole vanishes and the offsets are transitive at that order. Exchanging atoms between planes can restore a dipole.

**Q.** How large is this, and can first order be trusted for charges of 1 and 2?

**A.** I used a self-consistent chain of planes to find out. Each plane has an upward and a downward hybrid, coupled by 0.50 eV; facing hybrids on neighbouring planes are coupled by 1.80 eV. Two chains and two spins supply four electrons per atom, and the planes interact as charged sheets. Mixed planes are laterally averaged.

For $a=5.66$ angstrom the group-IV chain has $\varepsilon=11.23$. In ordinary units $k$ acquires a factor $e^2=14.40$ eV angstrom, so

$$k=\frac{\pi\times14.40}{2\times5.66\times11.23}=0.356\ \text{eV}.$$

With core charges of a few hundredths, the chain tests the mixing law at several $x$; the largest error is 0.010% of $k\Delta$. At full charge and $m=+1$, the steps are:

| Step | Chain (eV) | First order (eV) |
|---|---:|---:|
| A to B | 0.365 | 0.356 |
| B to C | 0.431 | 0.356 |
| A to C | 0.793 | 0.712 |

The excess over first order is 3%, 21% and 11%. Weaker screening in the more polar crystals is a plausible cause: the chain permittivities are 11.2, 10.4 and 8.1 for A, B and C. I have not isolated that cause.

For equal mixing with $m=+1$, $W=0.365+0.431-0.793=0.003$ eV. Reversing the C|A mixing gives

$$W=0.365+0.431+0.793=1.589\ \text{eV},$$

against $4k=1.423$ eV. Reversing B|C instead gives $-0.859$ eV, and reversing A|B gives $-0.727$ eV. First order makes these two equal, at $-0.712$ eV. They differ because in this chain, where the $m=-1$ step is minus the $m=+1$ step, a reversal changes $W$ by twice the step concerned, and the B-to-C step is larger. The near-cancellation for equal mixing does not extend to intermediate $x$. With $x=1/4$ at all three interfaces, where first order gives zero for every step, the chain gives $W=-0.10$ eV if C|A is built by the rule above and $+0.03$ eV if it is the mirror image of A|C.

**Q.** If I join the crystals in a ring, an electron going round seems to gain 1.589 eV. Where is the mistake?

**A.** The three steps were defined with field-free crystals on both sides. A ring cannot keep all three crystals field-free when $W\ne0$, because its potential must return to its starting value. With neutral interfaces the displacement is the same throughout, so the energy slope in crystal $i$ is $F_i=C/\varepsilon_i$. For thicknesses $t_i$,

$$W+\sum_iF_it_i=0,\qquad
C=-\frac{W}{\sum_jt_j/\varepsilon_j},\qquad
F_i=-\frac{W}{\varepsilon_i\sum_jt_j/\varepsilon_j}.$$

A chain closed into a ring tests this. Crystals A, B and C span 31, 32 and 33 plane spacings, counted between the half-mixed planes, and their slopes are $-14.248$, $-15.434$ and $-19.814$ meV per spacing. The products sum to $-1.589$ eV, cancelling the $1.589$ eV found from separate pairs to within 1 meV. The failed sum is thus a statement about three separately prepared interfaces, and it costs no energy law.

**Q.** Would it matter in a device?

**A.** Put 500 angstrom each of undoped B and C between identical, heavily p-doped contacts of A, with mixing $(+1,+1,-1)$. In equilibrium the Fermi level is common, so the bands of the two contacts must align far from the films. Neglecting the drop inside the contacts, the films take up $W$:

$$F_B=-\frac{1.589}{10.37\,(500/10.37+500/8.08)}
=-0.00139\ \text{eV/angstrom},$$

or 0.139 MV/cm in magnitude. The slope in C is 0.179 MV/cm. The energy falls by 0.70 eV across B and 0.89 eV across C, with no applied voltage. These numbers use the chain's electronic permittivities and its unrelaxed $W$. With the lattice-screened $W$ of about 1.3 eV estimated below and rough static permittivities of 12.9 and 9.1 for the films, the slopes are about 0.10 and 0.15 MV/cm. Ionized donors in the films would change the slopes next to the contacts by about 7% at $10^{16}$ cm$^{-3}$ and by 60 to 70% at $10^{17}$ cm$^{-3}$. Tunnelling between the contacts carries no net current in equilibrium.

**Q.** How close is that to Ge, GaAs and ZnSe?

**A.** The lattice constant and valences suit that set; the hopping energies are model parameters. The chain's 11.2 is well below the rough value of 16 for Ge. Using 16 throughout would lower the first-order $4k$ from 1.42 to 1.00 eV, but that overscreens the compounds: the electronic permittivity of ZnSe, roughly 6, is below the chain's 8.1. With rough electronic values of 16, 10.9 and 5.9 and the arithmetic mean of the two sides at each interface, the steps add to about 1.5 eV; averaging $1/\varepsilon$ instead gives about 1.8 eV. In the chain the arithmetic rule gives 1.63 eV against the computed 1.589 eV. Lattice relaxation also screens the dipoles: with rough static-to-electronic permittivity ratios of 1.0, 1.2 and 1.5, dividing each step by the mean ratio of its two sides lowers 1.589 to about 1.3 eV. These are separate estimates, not a combined prediction.

For the contacts, take $10^{19}$ acceptors per cm³ at 300 K. The bending is comparable to $k_BT$, so the abrupt-depletion formula does not apply. Poisson's equation with Fermi-Dirac holes gives about 20 meV of depletion at one contact and about 20 meV of accumulation at the other. Together these lower the film fields by under 3%. With rough unmixed valence edges of $-0.5$ and $-1.5$ eV relative to Ge, and this bending included, the B edge lies about 0.12 eV below the Fermi level at its closest. At 300 K the classical estimate of the thermal hole spill is about $1.5\times10^{10}$ cm$^{-2}$, about 2% of the $8.0\times10^{11}$ cm$^{-2}$ sheet charge that sustains the field. The evanescent tails of the contact holes raise the charge in B to about $8\times10^{10}$ cm$^{-2}$, or 10%, but about nine tenths of it lies within 15 angstrom of the contact and it shifts the energy by only about 1 meV. The field in B is about a third of a rough 0.4 MV/cm breakdown field.

The assumption most easily broken is perfect neutrality. For $\Delta=1$, a composition error of 0.13% of one plane produces a sheet charge equal to the $8.0\times10^{11}$ cm$^{-2}$ quoted above. Uncompensated at B|C, it changes the two film fields by about half their size. At an interface with a contact the holes screen it, and the change is under 2%. Real interfaces may also mix over more planes, order laterally or bind charged defects.

**Q.** What, then, may I infer from my three offsets?

**A.** If strain and band bending have been handled consistently, a nonzero $W$ can be a real property of the three interfaces. At first order, $W/k$ gives the combination $m_{AB}+m_{BC}-2m_{CA}$, not the three mixings separately. Beyond first order no single $k$ fits all three interfaces: the chain gives $W/k=4.47$, $-2.41$ and $-2.04$ where first order gives $4$, $-2$ and $-2$. To predict the third offset from the other two, you need evidence that the mixing makes this combination vanish, or a separate determination of each interface dipole. Even a vanishing combination left a residue as large as 0.1 eV in the chain, at $x=1/4$.

## Table of computed values

```
lattice constant: 5.66 angstrom
plane spacing: 1.415 angstrom; area/atom: 16.02 angstrom^2
model hoppings bond, site: 1.80, 0.50 eV
permittivity A, B, C: 11.23, 10.37, 8.08
permittivity A from bands: 11.23
dipole unit k: 0.3558 eV; 2k: 0.712 eV; 4k: 1.423 eV
largest error of weak-charge mixing law: 0.010 % of k*dg
abrupt-interface slope / formula: 1.0000
step A->B, m=+1: +0.3650 eV (linear +0.3558 eV)
step A->B, m=-1: -0.3650 eV (linear -0.3558 eV)
step B->C, m=+1: +0.4308 eV (linear +0.3558 eV)
step B->C, m=-1: -0.4308 eV (linear -0.3558 eV)
step A->C, m=+1: +0.7931 eV (linear +0.7116 eV)
step A->C, m=-1: -0.7931 eV (linear -0.7116 eV)
W for m(AB,BC,CA)=(1, 1, 1): +0.0028 eV (linear +0.0000 eV)
W for m(AB,BC,CA)=(1, 1, -1): +1.5890 eV (linear +1.4232 eV)
W for m(AB,BC,CA)=(1, -1, 1): -0.8589 eV (linear -0.7116 eV)
W for m(AB,BC,CA)=(-1, 1, 1): -0.7273 eV (linear -0.7116 eV)
ring lengths A, B, C: 31, 32, 33 plane spacings
ring slope A: -14.248 meV/plane (formula -14.244)
ring slope B: -15.434 meV/plane (formula -15.430)
ring slope C: -19.814 meV/plane (formula -19.808)
sum of ring bulk drops: -1.5895 eV; ring gap: 2.211 eV
A-conduction to C-valence gap: direct 2.0347 eV, split 2.0322 eV
each film thickness: 500 angstrom
film energy slopes B, C: -0.1392, -0.1786 MV/cm
film energy drops B, C: -0.696, -0.893 eV
rough film gaps B, C: 1.4, 2.7 eV
rough unmixed valence edges B, C: -0.5, -1.5 eV
field B / rough 0.4 MV/cm breakdown: 0.35
contact acceptors: 1.0e+19 cm^-3; sheet charge: 7.97e+11 cm^-2
contact depletion: 7.97 angstrom; drop: 5.1 meV
rough hole masses Ge, film: 0.35, 0.50 m_e
300 K: kT 0.0259 eV; Fermi level from Ge valence edge -0.0340 eV
film margins to holes, electrons: 0.101, 0.441 eV
estimated hole spill in B: 3.32e+10 cm^-2
composition error matching sheet charge: 0.128 % of a plane
rough lattice/electronic screening A, B, C: (1.0, 1.2, 1.5)
W(+,+,-) with lattice screening: 1.285 eV
linear W(+,+,-) at rough Ge permittivity 16: 0.999 eV
```
